# Tauc's Quadratic Absorption Law for an Amorphous Semiconductor: test program

```python
"""
Tauc absorption law of an amorphous semiconductor (atomic units inside).
Result under test, with excess energy D = w - Eg:
    w^2 eps2 = K D^2,  K = pi^3 Omega P2 Cv Cc,  alpha w = K D^2 / (n c)
w: photon energy, Eg: gap, eps2: imaginary dielectric function,
alpha: absorption coefficient, n: constant refractive index,
Omega: cell volume, P2: squared momentum element inside one cell,
Cv, Cc: coefficients of the square-root band edges (per spin and volume).
The disordered solid is modelled by random Hermitian band Hamiltonians of
half-width R; their eigenvectors and level densities come from diagonalization.
"""
import numpy as np
from scipy.integrate import quad
from scipy.constants import physical_constants, fine_structure

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
LIGHT = 1.0 / fine_structure

# Round model parameters
gap_ev, half_width_ev, cell_A3, p2_ev, index = 0.8, 3.0, 50.0, 5.0, 4.0
gap = gap_ev / HARTREE
R = half_width_ev / HARTREE
omega_cell = cell_A3 / BOHR**3
P2 = p2_ev / HARTREE
C_edge = 2 * np.sqrt(2) / (np.pi * omega_cell * R**1.5)
K = np.pi**3 * omega_cell * P2 * C_edge**2


def line_strength(p_squared, volume):
    """Area of w^2 eps2 contributed by transitions with given |p|^2."""
    return 4 * np.pi**2 * p_squared / volume


def integrate(f, a, b):
    return quad(f, a, b, epsabs=0, epsrel=1e-8, limit=200)[0]


# --- Prefactor of eps2: Kramers-Kronig against a finite-field polarizability
size = 60
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
x_op = (lower + lower.T) / np.sqrt(2)
p_op = 1j * (lower.T - lower) / np.sqrt(2)
well = (p_op @ p_op).real / 2 + x_op @ x_op / 2
well = well + np.linalg.matrix_power(x_op, 4) / 4
levels, states = np.linalg.eigh(well)
p_ground = np.abs(states.T @ p_op @ states[:, 0])**2
excitation = levels[1:] - levels[0]
eps1_minus_1 = 2 / np.pi * np.sum(line_strength(p_ground[1:], 1.0) / excitation**3)
polar_kk = eps1_minus_1 / (4 * np.pi)
field = 0.01
e_plus = np.linalg.eigvalsh(well + field * x_op)[0]
e_minus = np.linalg.eigvalsh(well - field * x_op)[0]
polar_field = -(e_plus + e_minus - 2 * levels[0]) / field**2
assert abs(polar_kk / polar_field - 1) < 1e-3

# --- Square-root edges: energy convolution by quadrature, unequal edges
cv, cc, top, bottom, photon = 0.7, 1.9, -0.3, 0.5, 1.7
convolved = integrate(lambda e: cv * np.sqrt(max(top - e, 0))
                      * cc * np.sqrt(max(e + photon - bottom, 0)),
                      bottom - photon, top)
excess = photon - (bottom - top)
assert abs(convolved / (np.pi / 8 * cv * cc * excess**2) - 1) < 1e-6


# --- Explicit state sums for disordered bands
def random_band(n, rng):
    a = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (a + a.conj().T) / 2 * R / (2 * np.sqrt(n))


def state_sum(n, samples, same_disorder, windows, seed):
    """Integral of w^2 eps2 from the gap up to each excess energy,
    and the mean of N |p|^2 / P2 over pairs in the last window."""
    rng = np.random.default_rng(seed)
    total = np.zeros(len(windows))
    pairs, overlap_sum = 0, 0.0
    for _ in range(samples):
        h_c = random_band(n, rng)
        h_v = -h_c if same_disorder else random_band(n, rng)
        e_c, u_c = np.linalg.eigh(h_c + (gap + R) * np.eye(n))
        e_v, u_v = np.linalg.eigh(h_v - R * np.eye(n))
        p_squared = P2 * np.abs(u_c.conj().T @ u_v)**2
        above = e_c[:, None] - e_v[None, :] - gap
        for i, width in enumerate(windows):
            chosen = p_squared[above < width]
            total[i] += 2 * line_strength(chosen.sum(), n * omega_cell)
        pairs += chosen.size
        overlap_sum += chosen.sum() * n / P2
    return total / samples, overlap_sum / pairs


windows = np.array([0.2, 0.4]) * R
law_area = K * (windows**3 / 3 - windows**4 / (16 * R))
small, mean_small = state_sum(100, 80, False, windows, 1)
large, mean_large = state_sum(200, 40, False, windows, 2)
locked, _ = state_sum(200, 40, True, windows, 3)
# Tolerances cover the sampling noise of a few thousand pairs
assert abs(mean_small - 1) < 0.07 and abs(mean_large - 1) < 0.07
assert abs(small[1] / law_area[1] - 1) < 0.07
assert abs(large[1] / law_area[1] - 1) < 0.07
exponent_free = np.log2(large[1] / large[0]) - 1
exponent_law = np.log2(law_area[1] / law_area[0]) - 1
exponent_locked = np.log2(locked[1] / locked[0]) - 1
assert abs(exponent_free - exponent_law) < 0.2
assert abs(exponent_locked - 0.5) < 0.2


# --- Full semicircular bands against the law
def band_density(x):
    return 2 / (np.pi * R**2 * omega_cell) * np.sqrt(max(x * (2 * R - x), 0))


def eps2_full(w):
    d = w - gap
    joint = integrate(lambda x: band_density(x) * band_density(d - x), 0, d)
    return 8 * np.pi**2 * omega_cell * P2 * joint / w**2


def eps2_law(w):
    return K * (w - gap)**2 / w**2


def absorption(eps2, w):
    return w * eps2 / (index * LIGHT)


w_main = 1.5 / HARTREE
d_main = w_main - gap
band_ratio = eps2_full(w_main) / eps2_law(w_main)
band_factor = 1 - d_main / (4 * R) - d_main**2 / (128 * R**2)
# The tolerance covers the third-order term of the expansion in D/R
assert abs(band_ratio - band_factor) < 1e-4

# Absorption coefficient from the decay of a plane wave
e2 = eps2_law(w_main)
eps1 = index**2 - (e2 / (2 * index))**2
wave_number = np.sqrt(complex(eps1, e2)) * w_main / LIGHT
depth = 1000.0
decay = -np.log(abs(np.exp(1j * wave_number * depth))**2) / depth
assert abs(decay / absorption(e2, w_main) - 1) < 1e-9


# --- Gap read from a straight line through two points of a Tauc plot
def tauc_gap(eps2_function, w1, w2):
    y1, y2 = [np.sqrt(w * absorption(eps2_function(w), w)) for w in (w1, w2)]
    return (w1 - y1 * (w2 - w1) / (y2 - y1)) * HARTREE


w1, w2 = 1.3 / HARTREE, 1.8 / HARTREE
d1, d2 = (w1 - gap) * HARTREE, (w2 - gap) * HARTREE
gap_law = tauc_gap(eps2_law, w1, w2)
gap_band = tauc_gap(eps2_full, w1, w2)
gap_dipole = tauc_gap(lambda w: (w - gap)**2, w1, w2)
# Band curvature bends the plotted root into D - a D^2 - b D^3
a = 1 / (8 * half_width_ev)
b = 3 / (256 * half_width_ev**2)
shift_first = -d1 * d2 * a / (1 - a * (d1 + d2))
slope = 1 - a * (d1 + d2) - b * (d1**2 + d1 * d2 + d2**2)
shift_band = -d1 * d2 * (a + b * (d1 + d2)) / slope
shift_dipole = d1 * d2 / (gap_ev + d1 + d2)
assert abs(gap_law - gap_ev) < 1e-9
# The tolerance covers the next order in D/R, about 1e-4 eV
assert abs(gap_band - gap_ev - shift_band) < 2e-4
assert abs(gap_dipole - gap_ev - shift_dipole) < 1e-9

# --- Report
print(f"Hartree energy: {HARTREE:.5f} eV")
print(f"Bohr radius: {BOHR:.6f} angstrom")
print(f"hbar c: {LIGHT * HARTREE * BOHR:.2f} eV angstrom")
print(f"Gap Eg: {gap_ev:.2f} eV")
print(f"Band half-width R: {half_width_ev:.2f} eV")
print(f"Cell volume Omega: {cell_A3:.1f} angstrom^3")
print(f"P^2/m: {p2_ev:.2f} eV")
print(f"Refractive index n: {index:.1f}")
c_ev = C_edge / (HARTREE**1.5 * BOHR**3)
print(f"Edge coefficient C: {c_ev:.4e} eV^-3/2 angstrom^-3")
print(f"K (dimensionless): {K:.4f}")
B = K / (index * LIGHT * HARTREE * BOHR)
print(f"Tauc constant B: {B:.4e} angstrom^-1 eV^-1")
print("Photon energy (eV), eps2 law, eps2 full bands,")
print("  alpha law (1/angstrom), alpha full bands (1/angstrom):")
for energy in (1.0, 1.3, 1.5, 1.8):
    w = energy / HARTREE
    el, ef = eps2_law(w), eps2_full(w)
    al, af = absorption(el, w) / BOHR, absorption(ef, w) / BOHR
    print(f"  {energy:.1f}  {el:.4f}  {ef:.4f}  {al:.4e}  {af:.4e}")
alpha_cm = absorption(e2, w_main) / BOHR * 1e8
print(f"alpha law at 1.5 eV: {alpha_cm:.3e} cm^-1")
print(f"Full bands / law at 1.5 eV: {band_ratio:.5f}")
print(f"First-order band factor at 1.5 eV: {1 - d_main / (4 * R):.5f}")
print(f"Second-order band factor at 1.5 eV: {band_factor:.5f}")
print(f"Tauc-plot gap, law: {gap_law:.4f} eV")
print(f"Tauc-plot gap, full bands: {gap_band:.4f} eV")
print(f"First-order shift, full bands: {shift_first:.4f} eV")
print(f"Second-order shift, full bands: {shift_band:.4f} eV")
print(f"Tauc-plot gap, constant dipole: {gap_dipole:.4f} eV")
print(f"Predicted shift, constant dipole: {shift_dipole:.4f} eV")
print(f"Polarizability, Kramers-Kronig: {polar_kk:.5f} a.u.")
print(f"Polarizability, finite field: {polar_field:.5f} a.u.")
print(f"Mean N|p|^2/P^2, N=100: {mean_small:.3f}")
print(f"Mean N|p|^2/P^2, N=200: {mean_large:.3f}")
print(f"State sum / law with band factor, N=100: {small[1] / law_area[1]:.3f}")
print(f"State sum / law with band factor, N=200: {large[1] / law_area[1]:.3f}")
print(f"Upper excess energies of the sums: {windows[0] * HARTREE:.2f}, "
      f"{windows[1] * HARTREE:.2f} eV")
print(f"Exponent, unrelated eigenvectors: {exponent_free:.3f}")
print(f"Exponent, law with band factor: {exponent_law:.3f}")
print(f"Exponent, partner energies mirrored (h_v = -h_c): {exponent_locked:.3f}")
print("PASS")
```

Printed output:

```
Hartree energy: 27.21139 eV
Bohr radius: 0.529177 angstrom
hbar c: 1973.27 eV angstrom
Gap Eg: 0.80 eV
Band half-width R: 3.00 eV
Cell volume Omega: 50.0 angstrom^3
P^2/m: 5.00 eV
Refractive index n: 4.0
Edge coefficient C: 3.4653e-03 eV^-3/2 angstrom^-3
K (dimensionless): 10.2136
Tauc constant B: 1.2940e-03 angstrom^-1 eV^-1
Photon energy (eV), eps2 law, eps2 full bands,
  alpha law (1/angstrom), alpha full bands (1/angstrom):
  1.0  0.4085  0.4017  5.1760e-05  5.0896e-05
  1.3  1.5109  1.4476  2.4885e-04  2.3842e-04
  1.5  2.2243  2.0935  4.2271e-04  3.9786e-04
  1.8  3.1524  2.8867  7.1889e-04  6.5830e-04
alpha law at 1.5 eV: 4.227e+04 cm^-1
Full bands / law at 1.5 eV: 0.94121
First-order band factor at 1.5 eV: 0.94167
Second-order band factor at 1.5 eV: 0.94124
Tauc-plot gap, law: 0.8000 eV
Tauc-plot gap, full bands: 0.7766 eV
First-order shift, full bands: -0.0222 eV
Second-order shift, full bands: -0.0233 eV
Tauc-plot gap, constant dipole: 1.0174 eV
Predicted shift, constant dipole: 0.2174 eV
Polarizability, Kramers-Kronig: 0.50468 a.u.
Polarizability, finite field: 0.50468 a.u.
Mean N|p|^2/P^2, N=100: 1.000
Mean N|p|^2/P^2, N=200: 1.011
State sum / law with band factor, N=100: 0.983
State sum / law with band factor, N=200: 1.006
Upper excess energies of the sums: 0.60, 1.20 eV
Exponent, unrelated eigenvectors: 1.920
Exponent, law with band factor: 1.943
Exponent, partner energies mirrored (h_v = -h_c): 0.482
PASS
```
